Dear Ingrid,

The inversion charge of an nMOS structure follows from the gate, body and channel voltages through one equation that covers weak and strong inversion together:

2q + ln q = (V_P − V_CB)/φ_t   (1)

q = |Q_I|/(2nC_oxφ_t)

V_P = ψ_sa − 2φ_F − φ_t ln(2n/(n − 1))

Solved for the charge, it reads

q = ½ W(2 exp((V_P − V_CB)/φ_t))   (2)

where W is the principal branch of the Lambert function, defined by W exp(W) = z. Below I derive (1) twice, list what each route assumes, and then put in numbers for a silicon device at 77 K with n = 1.2.

CONVENTIONS

The body is p-type with a uniform acceptor density N_A and permittivity ε. Depth x runs from the oxide interface into the body. The potential ψ(x) is measured from the neutral body, and ψ_s is its value at the interface. V_GB is the gate voltage and V_CB the voltage of the n-type channel contact, both relative to the body. V_FB is the flat-band voltage. C_ox is the oxide capacitance and Q_I the electron charge, both per unit area. Q_I is negative, so I write |Q_I|. The elementary charge is e, and φ_t = k_BT/e.

Electrons share the quasi-Fermi level of the channel contact, and they follow Boltzmann statistics. Their density is

N_e(x) = N_A exp((ψ(x) − 2φ_F − V_CB)/φ_t)   (3)

This defines 2φ_F as the potential at which N_e equals N_A when V_CB = 0. I abbreviate the surface value of the exponential as

X = exp((ψ_s − 2φ_F − V_CB)/φ_t)

The body factor γ is defined by γC_ox = √(2eεN_A). The depletion charge then has magnitude |Q_B| = γC_ox√ψ_s.

Finally, ψ_sa is the surface potential that the same gate voltage would produce with no electrons present:

V_GB − V_FB = ψ_sa + γ√ψ_sa   (4)

The slope factor is n = 1 + γ/(2√ψ_sa). Both ψ_sa and n depend on the gate voltage but not on V_CB.

FIRST DERIVATION: POISSON'S EQUATION AND THE CHARGE SHEET

Step 1. In the depleted region, with holes left out, Poisson's equation is

d²ψ/dx² = (eN_A/ε)[1 + exp((ψ − 2φ_F − V_CB)/φ_t)]

Multiply by 2 dψ/dx and integrate from the depletion edge, where ψ and the field vanish, to the interface. The surface field F_s obeys

F_s² = (2eN_A/ε)[ψ_s + φ_t X (1 − exp(−ψ_s/φ_t))]

For ψ_s ≫ φ_t the last bracket is replaced by 1.

Step 2. Gauss's law gives the total semiconductor charge as εF_s = γC_ox√(ψ_s + φ_tX). In the charge-sheet picture the electrons occupy a layer of zero thickness, so the acceptors below it carry the whole drop ψ_s. Subtracting their charge leaves

|Q_I| = γC_ox[√(ψ_s + φ_tX) − √ψ_s]   (5)

Step 3. Move √ψ_s to the other side and square:

φ_tX = 2√ψ_s |Q_I|/(γC_ox) + (|Q_I|/(γC_ox))²   (6)

The second term divided by the first is |Q_I|/(2|Q_B|). For |Q_I| ≪ 2|Q_B| the second term is dropped. For ψ_sa − ψ_s ≪ ψ_sa the root √ψ_s is replaced by √ψ_sa. Since γ/(2√ψ_sa) = n − 1, what remains is

|Q_I| = (n − 1)C_oxφ_tX   (7)

Step 4. The voltage across the oxide is the total semiconductor charge divided by C_ox, so

V_GB − V_FB = ψ_s + γ√ψ_s + |Q_I|/C_ox

Subtracting this from (4) gives

|Q_I|/C_ox = (ψ_sa − ψ_s) + γ(√ψ_sa − √ψ_s)

To first order in ψ_sa − ψ_s, the difference of roots is (ψ_sa − ψ_s)/(2√ψ_sa). Hence

|Q_I| = nC_ox(ψ_sa − ψ_s)   (8)

In terms of q this says ψ_s = ψ_sa − 2φ_tq.

Step 5. Put |Q_I| = 2nC_oxφ_tq into (7) and take the logarithm:

(ψ_s − 2φ_F − V_CB)/φ_t = ln(2n/(n − 1)) + ln q

Replace ψ_s by ψ_sa − 2φ_tq and collect the terms in q on one side:

2q + ln q = [ψ_sa − 2φ_F − φ_t ln(2n/(n − 1)) − V_CB]/φ_t

The bracket is V_P − V_CB, which proves (1).

SECOND DERIVATION: CAPACITANCES AND AN INTEGRATION OVER V_CB

This route starts from small changes. Keep the gate and body voltages fixed, raise V_CB by dV_CB, and follow the charge.

Step 1. The electron layer faces the gate through C_ox and the body through the depletion capacitance C_b = ε/w, where w is the depletion width. If the surface potential changes by dψ_s, the gate charge changes by −C_ox dψ_s and the magnitude of the depletion charge by +C_b dψ_s. The gate charge balances the sum of electron and depletion charge, so

d|Q_I| = −(C_ox + C_b) dψ_s

Hold C_b at its value for the empty channel. There w = √(2εψ_sa/(eN_A)), which gives C_b = γC_ox/(2√ψ_sa) = (n − 1)C_ox. The sum of capacitances is nC_ox, and

dψ_s = −d|Q_I|/(nC_ox)   (9)

Step 2. Now count the electrons. Let the field that holds them at the interface be the depletion field of the empty channel, F = eN_Aw/ε. Close to the interface the potential is then ψ_s − Fx. Integrating (3) over depth gives

|Q_I| = eN_AX ∫₀^∞ exp(−Fx/φ_t) dx = eN_Aφ_tX/F

Because eN_A/F = ε/w = C_b, this is

|Q_I| = C_bφ_tX   (10)

The prefactor C_bφ_t does not change with V_CB, so the logarithmic change of the charge is

d|Q_I|/|Q_I| = (dψ_s − dV_CB)/φ_t   (11)

Step 3. Eliminate dψ_s between (9) and (11):

dV_CB = −[1/(nC_ox) + φ_t/|Q_I|] d|Q_I|

With |Q_I| = 2nC_oxφ_tq this becomes

dV_CB/φ_t = −(2 + 1/q) dq   (12)

Integration gives

2q + ln q + V_CB/φ_t = K

where K does not depend on V_CB.

Step 4. Fix K at large V_CB. There q tends to zero and ψ_s tends to ψ_sa, so (10) becomes

2nC_oxφ_tq → (n − 1)C_oxφ_t exp((ψ_sa − 2φ_F − V_CB)/φ_t)

Taking the logarithm,

ln q + V_CB/φ_t → (ψ_sa − 2φ_F)/φ_t − ln(2n/(n − 1))

The right side equals V_P/φ_t. Since 2q vanishes in the same limit, K = V_P/φ_t, and (1) follows again.

FROM THE EQUATION TO THE CHARGE

Write v = (V_P − V_CB)/φ_t. Exponentiating (1) gives q exp(2q) = exp(v). Multiplying by 2 gives

2q exp(2q) = 2 exp(v)

This is the defining equation of W with W = 2q, which proves (2). The left side of (1) rises steadily from −∞ to +∞ as q runs over the positive numbers, so each v has one positive solution.

WHAT EACH ROUTE ASSUMES

Both routes share these premises:

– The problem is one-dimensional, with a uniform body and an abrupt depletion edge.
– The acceptors in the depletion region are all ionised.
– V_FB is constant, so no interface charge changes with ψ_s.
– The electrons form a classical Boltzmann gas with one quasi-Fermi level through the depth. Quantised levels and Fermi degeneracy are left out.

The first route adds:

– ψ_s ≫ φ_t in the integrated Poisson equation.
– An electron layer of zero thickness when the total charge is split.
– |Q_I| ≪ 2|Q_B|, used to drop the squared term in (6).
– ψ_sa − ψ_s ≪ ψ_sa, used in (7) and (8).

The second route adds:

– A depletion capacitance that stays at its empty-channel value while the channel fills.
– A holding field set by the acceptors, without a contribution from the electrons themselves.
– A potential that is linear across the electron layer, which requires the layer to be thin compared with w.

Dropping the squared term in (6) and leaving the electrons out of the holding field both lead to the same proportionality between |Q_I| and X. The first route reaches it by expanding an integrated field equation, the second by summing a density profile.

One premise can be loosened at little cost. Suppose the electron count in (10) is multiplied by a factor b that does not depend on V_CB. The logarithm then gains the constant ln b, V_P moves by φ_t ln b, and the form of (1) stays. A V_P fitted to your data would absorb such a factor.

NUMBERS FOR A SILICON MODEL DEVICE AT 77 K

The thermal voltage is φ_t = 6.64 mV. I take a model device with these assumed parameters: ψ_sa = 1.2 V, 2φ_F = 1.1 V and C_ox = 0.01 F/m². With n = 1.2, equation (4) puts the gate at V_GB − V_FB = 1.68 V. The pinch-off voltage is V_P = 83.5 mV, and the charge unit 2nC_oxφ_t is 1.59 × 10⁻⁴ C/m².

For the relative permittivity of silicon I use the compiled value 11.7 (Ioffe Institute, 300 K), assumed to hold at 77 K as well. The model then has N_A = 5.78 × 10¹⁷ cm⁻³ and an empty-channel depletion width of 51.8 nm. The mean depth of the classical electron layer, φ_t/F, is 0.143 nm.

Equation (2) gives, at fixed gate voltage:

V_CB = 0: v = 12.6, q = 5.45, |Q_I|/e = 5.41 × 10¹¹ cm⁻²
V_CB = 50 mV: v = 5.05, q = 2.14, |Q_I|/e = 2.13 × 10¹¹ cm⁻²
V_CB = 100 mV: v = −2.48, q = 0.0721, |Q_I|/e = 7.17 × 10⁹ cm⁻²
V_CB = 150 mV: v = −10.0, q = 4.45 × 10⁻⁵, |Q_I|/e = 4.42 × 10⁶ cm⁻²

The first line has the largest charge, so I test the small quantities of the first derivation there. The ratio |Q_I|/(2|Q_B|) is 0.0932, and (ψ_sa − ψ_s)/ψ_sa is 0.0602. Solving (5) together with the unexpanded gate balance gives q = 5.43, which is 0.25 percent below the value from (2).

For the second derivation, I replace the straight-line potential by the parabola of the depletion region, ψ_s(1 − x/w)², at ψ_s = ψ_sa. The depth integral grows by 0.28 percent.

WHAT YOU CAN READ FROM A SWEEP OF V_CB

Three consequences follow when V_CB is swept at fixed gate voltage.

First, in weak inversion 2q drops out beside ln q, and q = exp(v). The charge falls by a factor of ten for each φ_t ln 10 = 15.3 mV added to V_CB.

Second, (12) gives the capacitance seen at the channel contact:

−d|Q_I|/dV_CB = nC_ox · 2q/(1 + 2q)

It tends to nC_ox for large q and equals half of that at q = ½. Equation (1) places this half-height point at

V_CB = V_P − φ_t(1 − ln 2)

which is 81.5 mV in the model device. A measured half-height point therefore yields V_P once the temperature is known.

Third, two charge readings yield nC_ox without V_P. Let the charges be |Q₁| at V_CB = V₁ and |Q₂| at V_CB = V₂. Writing (1) for each and subtracting removes V_P:

nC_ox = (|Q₁| − |Q₂|)/[V₂ − V₁ − φ_t ln(|Q₁|/|Q₂|)]

The first two lines of the list above return nC_ox = 0.0120 F/m², the product of the n and C_ox that went in.

With best wishes,
Henrik